**Conductivity kernel of a weakly disordered free-electron metal**

The program tests \(\sigma_{ij}(\mathbf R)=(3\sigma_0/4\pi l)(R_iR_j/R^4)e^{-R/l}\) for \(R\gg1/k\), with \(\sigma_0=e^2k^2l/(3\pi^2\hbar)\), Fermi wave number \(k\), mean free path \(l\) and separation \(\mathbf R\). It asserts that the Greenwood kernel of one disordered chain equals \(2e^2T/h\), where \(T\) is the transmission, for four pairs of bonds. It also asserts that the sampled average amplitude decays at the rate \(1/(2l)\) within 6%; the output shows 0.00498 against 0.00500 per site. The real-space tensor is compared with finite differences of the two-point current expression, and the momentum-space bubble with the transform of the kernel, where the largest deviation is 0.09%. For longitudinal fields, bubble and ladder are asserted to cancel within 1%, and the printed remainder is at rounding level. Further assertions cover the thin-film formula and the effect of forward scattering on the transport length. For \(k=15\ \mathrm{nm^{-1}}\) and \(l=7\) nm, the output gives a bulk resistivity of 7.7 µΩ cm and 10.2 µΩ cm for a 10 nm film with diffuse surfaces.

## Numerical check

```python
# Result under test: the averaged-Green-function (bubble) conductivity kernel
#   sigma_ij(R) = 3 sigma0/(4 pi l) * R_i R_j / R^4 * exp(-R/l),   R >> 1/k,
#   sigma0 = e^2 k^2 l / (3 pi^2 hbar)   (two spins, white-noise disorder).
# k + i/(2l): complex wave number of the averaged Green function; l: mean free
# path; W: disorder strength; A = -Im G/pi: spectral function; q: wave number.
# Tests use Rydberg units (hbar = 2m = 1, e^2 = 2); the example uses SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson

pi = np.pi
rng = np.random.default_rng(7)
E2 = 2.0

# --- Greenwood kernel of one disordered chain against its transmission ---
kc = 1.0
energy = -2*np.cos(kc)
lead = -np.exp(1j*kc)
ns = 40
ham = np.diag(rng.normal(0, 0.4, ns)).astype(complex)
ham -= np.eye(ns, k=1) + np.eye(ns, k=-1)
ham[0, 0] += lead
ham[-1, -1] += lead
green = np.linalg.inv(energy*np.eye(ns) - ham)
transmission = (2*np.sin(kc))**2*abs(green[0, -1])**2
spectral = -green.imag/pi


def bond_current(n):
    op = np.zeros((ns, ns), complex)
    op[n + 1, n], op[n, n + 1] = 1j, -1j
    return op


chain_kernel = []
for n1, n2 in [(3, 3), (3, 20), (10, 35), (30, 5)]:
    tr = np.trace(bond_current(n1) @ spectral @ bond_current(n2) @ spectral)
    chain_kernel.append(2*pi*E2*tr.real)
landauer = 2*E2*transmission/(2*pi)
assert np.allclose(chain_kernel, landauer, rtol=1e-7)

# --- explicit disorder average: amplitude decays as exp(-x/2l) ---
vel = 2*np.sin(kc)
l_chain = 100.0
W_chain = vel**2/(2*l_chain)      # from 1/tau = 2 pi W N with N = 1/(pi v)
samples = 40000
g = 1/(energy - rng.normal(0, np.sqrt(W_chain), samples) - lead)
prod = g.copy()
mean_amp = {}
for n in range(2, 161):
    pot = rng.normal(0, np.sqrt(W_chain), samples)
    if n in (20, 160):
        mean_amp[n] = abs(np.mean(-prod/(energy - pot - g - lead)))
    g = 1/(energy - pot - g)
    prod = -prod*g
decay_num = np.log(mean_amp[20]/mean_amp[160])/140
decay_born = 1/(2*l_chain)
# relative sampling error of the decay rate is about 0.6 percent
assert abs(decay_num/decay_born - 1) < 0.06


# --- averaged spectral function in real space ---
def a_closed(R, k, l):
    return np.sin(k*R)*np.exp(-R/(2*l))/(4*pi**2*R)


k0, l0 = 1.0, 5.0
e0, gam = k0**2 - 1/(4*l0**2), k0/l0
kk = np.linspace(0, 60, 300001)
for R in (1.5, 4.0, 9.0):
    lor = gam/pi/((e0 - kk**2)**2 + gam**2)
    val = simpson(kk*np.sin(kk*R)*lor, x=kk)/(2*pi**2*R)
    assert abs(val - a_closed(R, k0, l0)) < 1e-6


# --- kernel tensor from the two-point current expression ---
def kernel_parts(R, k, l):
    """Parts along and across R, divided by e^2/(4 pi^3 hbar)."""
    s = np.sin(k*R)
    damp = np.exp(-R/l)
    along = damp/R**2*(k**2 - s**2/R**2)
    across = damp/R**3*(-k*np.sin(2*k*R)/2 + s**2*(1/R + 1/(2*l)))
    return along, across


def two_point(r, rp):
    return a_closed(np.linalg.norm(r - rp), k0, l0)


h = 1e-3
unit = np.eye(3)*h
r1, r2 = np.array([2.1, -1.3, 3.2]), np.array([0.3, 0.4, -0.2])
a12 = two_point(r1, r2)
d1 = np.array([two_point(r1 + u, r2) - two_point(r1 - u, r2)
               for u in unit])/(2*h)
d2 = np.array([two_point(r1, r2 + u) - two_point(r1, r2 - u)
               for u in unit])/(2*h)
d12 = np.array([[two_point(r1 + u, r2 + w) - two_point(r1 + u, r2 - w)
                 - two_point(r1 - u, r2 + w) + two_point(r1 - u, r2 - w)
                 for w in unit] for u in unit])/(4*h*h)
tensor_num = -2*pi*E2*(2*np.outer(d1, d2) - 2*a12*d12)
sep = r1 - r2
dist = np.linalg.norm(sep)
proj = np.outer(sep, sep)/dist**2
along, across = kernel_parts(dist, k0, l0)
tensor_formula = E2/(4*pi**3)*(along*proj + across*(np.eye(3) - proj))
assert np.max(abs(tensor_num - tensor_formula)) < 1e-5*np.max(abs(tensor_num))

# --- momentum-space bubble and ladder against the real-space kernel ---
lq = 50.0
eq, gq = k0**2 - 1/(4*lq**2), k0/lq
width = 1/(2*lq)
node, wt = np.polynomial.legendre.leggauss(800)
th0, th1 = np.arctan(-k0/width), pi/2
theta = th0 + (node + 1)*(th1 - th0)/2
kq = k0 + width*np.tan(theta)
wk = wt*(th1 - th0)/2*width/np.cos(theta)**2
mu, wmu = np.polynomial.legendre.leggauss(80)
KK, MU = np.meshgrid(kq, mu, indexing="ij")
measure = np.outer(wk*kq**2, wmu)/(4*pi**2)


def momentum_bubbles(q):
    plus = KK**2 + q*q/4 + KK*q*MU
    minus = KK**2 + q*q/4 - KK*q*MU
    aa = (gq/pi)**2/((eq-plus)**2 + gq**2)/((eq-minus)**2 + gq**2)
    ra = 1/((eq + 1j*gq - plus)*(eq - 1j*gq - minus))
    sl = 2*pi*E2*np.sum(measure*4*KK**2*MU**2*aa)
    st = 2*pi*E2*np.sum(measure*4*KK**2*(1 - MU**2)/2*aa)
    return sl, st, np.sum(measure*ra), np.sum(measure*2*KK*MU*ra)


sigma_q0 = E2*k0**2*lq/(3*pi**2)
uniform = momentum_bubbles(0.0)[0]
assert abs(uniform/sigma_q0 - 1) < 1e-6
s_node, s_wt = np.polynomial.legendre.leggauss(240)
s = 20*(s_node + 1)
ws = 20*s_wt
W3 = 4*pi/lq
worst_q = worst_ladder = 0.0
for x in (0.5, 1.5, 3.0):
    sl, st, B, C = momentum_bubbles(x/lq)
    radial = np.array([np.sum(ws*np.exp(-s)*np.cos(x*s*m)) for m in mu])
    fl = 1.5*np.sum(wmu*mu**2*radial)
    ft = 1.5*np.sum(wmu*(1 - mu**2)/2*radial)
    assert abs(fl - 3*(1 - np.arctan(x)/x)/x**2) < 1e-8
    assert abs(ft - 1.5*((1 + x*x)*np.arctan(x) - x)/x**3) < 1e-8
    dev = max(abs(sl/sigma_q0/fl - 1), abs(st/sigma_q0/ft - 1))
    worst_q = max(worst_q, dev)
    assert abs(W3*B - np.arctan(x)/x) < 1e-4
    ladder = E2/pi*C*C*W3/(1 - W3*B)
    worst_ladder = max(worst_ladder, abs(sl + ladder)/sl)
# neglected short-range terms are of relative order (q/k)^2 and 1/(kl)^2
assert worst_q < 0.01
assert worst_ladder < 0.01


# --- film with diffuse surfaces: kernel summed over the film ---
def plane_kernel(z):
    def f(u):
        R = np.exp(u)
        return (1 - (z/R)**2)*np.exp(-R)
    return 0.75*quad(f, np.log(z), np.log(45.0), limit=200)[0]


def film_from_kernel(kap):
    val = quad(lambda z: (kap - z)*plane_kernel(z), 0, kap, limit=200)[0]
    return 2*val/kap


def film_formula(kap):
    val = quad(lambda t: (t**-3 - t**-5)*(1 - np.exp(-kap*t)), 1, np.inf)[0]
    return 1 - 1.5*val/kap


for kap in (0.3, 10/7, 4.0):
    assert abs(film_from_kernel(kap) - film_formula(kap)) < 1e-5

# --- forward scattering: collision equation with mean cosine gmean ---
gmean = 0.2
coll = np.eye(80) - 0.5*(1 + 3*gmean*np.outer(mu, mu))*wmu
response = np.linalg.lstsq(coll, mu, rcond=None)[0]
transport_ratio = 1.5*np.sum(wmu*mu*response)
assert abs(transport_ratio - 1/(1 - gmean)) < 1e-8

# --- worked example ---
k_nm, l_nm = 15.0, 7.0
k, l = k_nm*1e9, l_nm*1e-9
sigma0 = const.e**2*k**2*l/(3*pi**2*const.hbar)
rho = 1/sigma0
vF = const.hbar*k/const.m_e
tau = l/vF
EF = const.hbar**2*k**2/(2*const.m_e)/const.e
temp, freq, jd = 378.0, 5e9, 1e10
kT = const.k*temp/const.e
print(f"chain: Greenwood kernel, bonds 3 and 20 = {chain_kernel[1]:.6f} Ry units")
print(f"chain: 2 e^2 T/h = {landauer:.6f} Ry units")
print(f"chain: amplitude decay, sampled = {decay_num:.5f} per site")
print(f"chain: amplitude decay, 1/(2l) = {decay_born:.5f} per site")
print(f"bubble at q=0 over sigma0 (kl=50) = {uniform/sigma_q0:.7f}")
print(f"largest bubble deviation at finite q = {worst_q:.1e}")
print(f"largest |bubble+ladder|/bubble, longitudinal = {worst_ladder:.1e}")
print(f"input k = {k_nm:.1f} 1/nm")
print(f"input l = {l_nm:.1f} nm")
print(f"k l = {k*l:.1f}")
print(f"1/k = {1/k_nm:.4f} nm")
print(f"sigma0 = {sigma0:.4e} S/m")
print(f"bulk resistivity = {rho*1e8:.3f} uOhm cm")
print(f"Fermi energy (free mass) = {EF:.3f} eV")
print(f"Fermi velocity (free mass) = {vF:.3e} m/s")
print(f"scattering time = {tau*1e15:.3f} fs")
pref = 3*sigma0/(4*pi*l_nm)
print(f"prefactor 3 sigma0/(4 pi l) = {pref:.4e} S/(m nm)")
for R in (1.0, 3.5, 7.0, 14.0, 21.0):
    ker = pref*np.exp(-R/l_nm)/R**2
    share = quad(lambda t: np.exp(-t/l_nm)/l_nm, 0, R)[0]
    print(f"R = {R:.1f} nm: kernel = {ker:.4e} S/(m nm^3), "
          f"share within R = {share:.4f}")
for R in (1.0, 7.0):
    grid = R + np.linspace(0, pi/k_nm, 2001)
    smooth = k_nm**2*np.exp(-grid/l_nm)/grid**2
    al, ac = kernel_parts(grid, k_nm, l_nm)
    print(f"near R = {R:.1f} nm: largest relative error along R = "
          f"{np.max(abs(al/smooth - 1)):.1e}, across R = "
          f"{np.max(abs(ac/smooth)):.1e}")
for d in (5.0, 10.0, 20.0):
    ratio = film_from_kernel(d/l_nm)
    print(f"film d = {d:.0f} nm: sigma/sigma0 = {ratio:.4f}, "
          f"resistivity = {rho*1e8/ratio:.2f} uOhm cm")
print(f"neglected: 1/(kl) = {1/(k*l):.4f}, 1/(kl)^2 = {1/(k*l)**2:.1e}")
print(f"neglected: forward scattering, mean cosine {gmean:.1f}: "
      f"transport l / l = {transport_ratio:.3f}")
mass_ratio = 1.3
print(f"neglected: mass ratio {mass_ratio:.1f}: conductivity ratio = "
      f"{mass_ratio:.2f}, range ratio = {np.sqrt(mass_ratio):.3f}")
two_sheets = np.mean(np.exp(-3/np.array([0.7, 1.3])))/np.exp(-3)
print(f"neglected: two sheets of equal area with 0.7 l and 1.3 l: kernel ratio at 3l = "
      f"{two_sheets:.3f}")
print(f"neglected: kT at {temp:.0f} K = {kT*1e3:.1f} meV, "
      f"kT/E_F = {kT/EF:.1e}")
omega = 2*pi*freq
skin = np.sqrt(2*rho/(omega*const.mu_0))
print(f"neglected: omega tau at {freq/1e9:.0f} GHz = {omega*tau:.1e}")
print(f"neglected: skin depth at {freq/1e9:.0f} GHz = {skin*1e9:.0f} nm")
print(f"neglected: energy gained over l at {jd/1e10:.0f} MA/cm2 = "
      f"{rho*jd*l*1e6:.2f} ueV")
print(f"neglected: subbands in 10 nm film, k d/pi = {k_nm*10/pi:.1f}")
print("tests ok")
```

It prints:

```
chain: Greenwood kernel, bonds 3 and 20 = 0.538441 Ry units
chain: 2 e^2 T/h = 0.538441 Ry units
chain: amplitude decay, sampled = 0.00498 per site
chain: amplitude decay, 1/(2l) = 0.00500 per site
bubble at q=0 over sigma0 (kl=50) = 1.0000000
largest bubble deviation at finite q = 9.0e-04
largest |bubble+ladder|/bubble, longitudinal = 2.4e-14
input k = 15.0 1/nm
input l = 7.0 nm
k l = 105.0
1/k = 0.0667 nm
sigma0 = 1.2948e+07 S/m
bulk resistivity = 7.723 uOhm cm
Fermi energy (free mass) = 8.572 eV
Fermi velocity (free mass) = 1.737e+06 m/s
scattering time = 4.031 fs
prefactor 3 sigma0/(4 pi l) = 4.4159e+05 S/(m nm)
R = 1.0 nm: kernel = 3.8280e+05 S/(m nm^3), share within R = 0.1331
R = 3.5 nm: kernel = 2.1864e+04 S/(m nm^3), share within R = 0.3935
R = 7.0 nm: kernel = 3.3153e+03 S/(m nm^3), share within R = 0.6321
R = 14.0 nm: kernel = 3.0491e+02 S/(m nm^3), share within R = 0.8647
R = 21.0 nm: kernel = 4.9853e+01 S/(m nm^3), share within R = 0.9502
near R = 1.0 nm: largest relative error along R = 3.4e-03, across R = 3.5e-02
near R = 7.0 nm: largest relative error along R = 9.0e-05, across R = 4.8e-03
film d = 5 nm: sigma/sigma0 = 0.6064, resistivity = 12.74 uOhm cm
film d = 10 nm: sigma/sigma0 = 0.7588, resistivity = 10.18 uOhm cm
film d = 20 nm: sigma/sigma0 = 0.8702, resistivity = 8.88 uOhm cm
neglected: 1/(kl) = 0.0095, 1/(kl)^2 = 9.1e-05
neglected: forward scattering, mean cosine 0.2: transport l / l = 1.250
neglected: mass ratio 1.3: conductivity ratio = 1.30, range ratio = 1.140
neglected: two sheets of equal area with 0.7 l and 1.3 l: kernel ratio at 3l = 1.137
neglected: kT at 378 K = 32.6 meV, kT/E_F = 3.8e-03
neglected: omega tau at 5 GHz = 1.3e-04
neglected: skin depth at 5 GHz = 1978 nm
neglected: energy gained over l at 1 MA/cm2 = 5.41 ueV
neglected: subbands in 10 nm film, k d/pi = 47.7
tests ok
```
